CRITICAL THICKNESS ON A FREE-STANDING COMPLIANT SUBSTRATE

Result

A film grows on a free, flat substrate of thickness h_s. Let h_c0 be the critical thickness of the same film on a bulk substrate. Under premises P1–P6 below,

1/h_c = 1/h_c0 − 1/h_s, for h_s > h_c0.

h_c diverges as h_s falls towards h_c0. For h_s ≤ h_c0 there is no finite critical thickness: the coherent film is the equilibrium state at every h.


1. Premises and conventions

P1. Geometry. Film of thickness h on a substrate of thickness h_s, both uniform and laterally large; edge regions are left out. Axes 1 and 2 lie in the interface, axis 3 is its normal. Both outer faces are free of traction normal to the layers.

P2. No bending. The stack is held flat by a constraint that transmits no net in-plane force. Each layer then has a mean in-plane strain that is uniform through its thickness.

P3. Equal moduli. Both layers are linear, isotropic solids with the same shear modulus μ and Poisson ratio ν, 0 < ν < 1/2.

P4. Misfit. With relaxed lattice parameters a_f (film) and a_s (substrate), f = (a_f − a_s)/a_s > 0. Tensile strain is positive. Strains and f are kept to first order in geometric relations.

P5. Dislocations. Two orthogonal arrays of straight misfit dislocations may lie in the interface, with n₁ and n₂ lines per unit length along axes 1 and 2. Each line removes a length b_m > 0 of mismatch, where b_m is the in-plane component of its Burgers vector perpendicular to the line. The other Burgers vector components average to zero over each array.

P6. Line energy. Each line costs an energy W per unit length, beyond the energy of the mean strains. W does not depend on n₁ or n₂. It has the same value on the membrane as on the bulk substrate at h_c0. This is the meaning of an unchanged logarithmic factor.

Definition. The critical thickness is the largest h up to which n₁ = n₂ = 0 minimises the energy per unit area.


2. Energy density of one layer

For principal strains ε₁, ε₂, ε₃ the isotropic energy density is

w₃ = μ(ε₁² + ε₂² + ε₃²) + (λ/2)(ε₁ + ε₂ + ε₃)², λ = 2μν/(1 − 2ν).

The normal stress vanishes, so ∂w₃/∂ε₃ = 0:

2με₃ + λ(ε₁ + ε₂ + ε₃) = 0
ε₃ = −[λ/(λ + 2μ)](ε₁ + ε₂) = −[ν/(1 − ν)](ε₁ + ε₂).

Inserting this gives

w = μ(ε₁² + ε₂²) + [μν/(1 − ν)](ε₁ + ε₂)²
w(ε₁, ε₂) = [μ/(1 − ν)](ε₁² + ε₂² + 2νε₁ε₂).

For equal strains ε₁ = ε₂ = ε this becomes

w = Mε², M = 2μ(1 + ν)/(1 − ν).

M is the biaxial modulus: the in-plane stress is σ = Mε.


3. Mismatch left to elasticity

Coherent case first. Both layers take a common lattice parameter a. Then

ε_s − ε_f = a/a_s − a/a_f = (a/a_f) f = (1 + ε_f) f.

To first order ε_s − ε_f = f.

With dislocations, an array of n_i lines per unit length removes b_m n_i from the mismatch along axis i. What remains is

δ_i = f − b_m n_i, i = 1, 2,

and the mean strains obey

ε_s,i − ε_f,i = δ_i.


4. Sharing the strain

The elastic energy per unit area is

U = h w(ε_f,1, ε_f,2) + h_s w(ε_f,1 + δ₁, ε_f,2 + δ₂).

The stack is free to expand or contract in the plane, so U is stationary in ε_f,1 and ε_f,2. The derivatives of w are linear in the strains, with the same coefficients in both layers. The two conditions therefore read

h ε_f,i + h_s(ε_f,i + δ_i) = 0, i = 1, 2.

This step uses equal moduli. The coefficient matrix is invertible because its determinant is proportional to 1 − ν² > 0. Hence

ε_f,i = −δ_i h_s/(h + h_s)
ε_s,i = +δ_i h/(h + h_s).

The film is compressed and the substrate stretched as long as δ_i > 0. The thinner layer carries the larger strain.

Since w is quadratic,

U = w(δ₁, δ₂) [h h_s² + h_s h²]/(h + h_s)²
U = h_eff w(δ₁, δ₂), h_eff = h h_s/(h + h_s).

Equivalently,

1/h_eff = 1/h + 1/h_s.

The two layers store the energy of a single film of thickness h_eff that carries the whole mismatch. For h_s → ∞, h_eff → h.


5. Onset of misfit dislocations

Total energy per unit area:

E(n₁, n₂) = h_eff w(f − b_m n₁, f − b_m n₂) + W(n₁ + n₂).

The slope at the coherent state follows from ∂w/∂ε₁ = [2μ/(1 − ν)](ε₁ + νε₂), which equals Mf at ε₁ = ε₂ = f:

∂E/∂n₁ = ∂E/∂n₂ = g, g = W − M f b_m h_eff, at n₁ = n₂ = 0.

The second derivatives are

∂²E/∂n₁² = ∂²E/∂n₂² = 2μ b_m² h_eff/(1 − ν)
∂²E/∂n₁∂n₂ = ν · 2μ b_m² h_eff/(1 − ν).

The diagonal terms are positive and the determinant is [2μ b_m² h_eff/(1 − ν)]²(1 − ν²) > 0. So E is strictly convex and lies above its tangent plane:

E(n₁, n₂) ≥ E(0, 0) + g(n₁ + n₂).

Two cases follow.

(a) g ≥ 0. Since n₁, n₂ ≥ 0, the coherent state is the minimum.

(b) g < 0. A small density of lines lowers the energy, and the coherent state is not the minimum.

The boundary is g = 0:

M f b_m h_eff = W.

In case (b) the minimum is found from ∂E/∂n₁ = ∂E/∂n₂ = 0. By symmetry and strict convexity it has n₁ = n₂ = n*, with M b_m h_eff(f − b_m n*) = W, so

n* = (f/b_m)[1 − W/(M f b_m h_eff)].

n* starts from zero at the boundary.


6. Bulk limit and critical thickness

On a bulk substrate h_eff = h. The boundary condition defines

h_c0 = W/(M f b_m).

On the membrane W is the same by P6, as are M, f and b_m. The boundary condition becomes

h_eff = h_c0
h_c h_s/(h_c + h_s) = h_c0
1/h_c + 1/h_s = 1/h_c0.

Therefore

1/h_c = 1/h_c0 − 1/h_s
h_c = h_c0 h_s/(h_s − h_c0), h_s > h_c0.

Uniqueness. The derivative

dh_eff/dh = h_s²/(h + h_s)²

is positive, so h_eff rises steadily with h, from 0 at h = 0 towards h_s as h → ∞. It never reaches h_s at finite h.

– If h_s > h_c0, h_eff passes h_c0 once. Below that thickness g > 0, above it g < 0.
– If h_s ≤ h_c0, then h_eff < h_s ≤ h_c0 for every finite h. So g > 0 throughout and no finite h_c exists.

In the second case the energy stored in the stack saturates as the film thickens: the strain moves into the substrate, and the saved energy per line stays below W.


7. Consequences and a force check

Reciprocity. Rearranging the result,

(h_c − h_c0)(h_s − h_c0) = h_c0².

Film and substrate thickness enter symmetrically. At h_s = 2h_c0 the critical thickness is also 2h_c0.

Divergence. The same relation gives

h_c = h_c0 + h_c0²/(h_s − h_c0).

The gain over the bulk limit is inversely proportional to the margin h_s − h_c0.

Sensitivity. At fixed h_s, differentiation of 1/h_c = 1/h_c0 − 1/h_s gives dh_c/h_c² = dh_c0/h_c0², or

d ln h_c/d ln h_c0 = h_c/h_c0.

A relative error in h_c0 is multiplied by h_c/h_c0 > 1.

Strains at the critical point. From section 4 with δ_i = f and h_eff = h_c0,

ε_f = −f h_c0/h_c, ε_s = +f h_c0/h_s.

Force check. In the coherent state the film carries a compressive force per unit width

N = M |ε_f| h = M f h h_s/(h + h_s) = M f h_eff.

The substrate carries the equal and opposite tensile force. Inserting the first line lets the two layers slip relative to each other by b_m against this one force. The energy released per unit length of line is N b_m = M f b_m h_eff. Setting it equal to W returns the boundary of section 5. The force is counted once, because b_m is the relative displacement of the layers.


8. Line energy for the illustration

The result needs W through h_c0. To obtain h_c0, take a straight dislocation in an isotropic solid, with the elastic energy counted between an inner radius r₀ and an outer radius R. The standard elastic result, for an angle β between line and Burgers vector of length b, is

W = K ln(R/r₀), K = μb²(1 − ν cos²β)/[4π(1 − ν)].

For the pure screw, cos²β = 1, the shear strain b/(2πr) gives it directly:

∫ (μ/2)[b/(2πr)]² 2πr dr = (μb²/4π) ln(R/r₀), from r₀ to R.

Dislocation type. Take the interface normal along [001], the line along [110] and the Burgers vector along [101]. Then

cos β = ([101]·[110])/(√2·√2) = 1/2
b_m/b = |[101]·[1 −1 0]|/(√2·√2) = 1/2.

So cos²β = 1/4 and b_m = b/2.

Bulk critical thickness. Put R = h on the bulk substrate. With M from section 2, the condition M f b_m h = W reads

h_c0 = ℓ ln(h_c0/r₀)
ℓ = K/(M f b_m) = b(1 − ν/4)/[4π(1 + ν) f].

The shear modulus cancels. Write y = h/r₀ and q = ℓ/r₀; the roots are those of

y − q ln y = 0.

The left side is convex in y, equals 1 at y = 1, and equals e − q at y = e. For q > e there is one root below e and one above. The cut-off model is used here for h ≥ e r₀, which selects the upper root. Between y = e and this root the coherent film is favoured; above it dislocations are favoured.

On the membrane the outer radius is kept at R = h_c0, as P6 requires.


9. Illustration: Si₁₋ₓGeₓ with x = 0.3 on a free Si membrane of 10 nm

Elastic data. The model solid takes C11 = 165.64 GPa and C12 = 63.94 GPa of Si for both layers (compiled values, Oses 2018, temperature not stated). Isotropy then fixes

μ = (C11 − C12)/2 = 50.9 GPa
ν = C12/(C11 + C12) = 0.279
M = 180 GPa.

Assumed parameters. Misfit f = kx with assumed k = 0.04; assumed Burgers vector length b = 0.38 nm; assumed inner radius r₀ = 0.15 nm. The thicknesses below are therefore results of the model.

Steps.

f = 1.20 %
ℓ = 1.83 nm
q = ℓ/r₀ = 12.2, which exceeds e
h_c0 = 7.06 nm (upper root).

The membrane is thicker than h_c0, so a finite critical thickness exists:

h_c = 1/(1/h_c0 − 1/h_s) = 24.1 nm.

This is 3.41 times the bulk limit. The same factor is the sensitivity of section 7: a 1 % change in h_c0 shifts h_c by 3.41 % to first order.

Strains of the coherent stack at h = h_c:

film: ε_f = −0.352 %
membrane: ε_s = 0.848 %.

Their difference ε_s − ε_f is f. At h_c the membrane carries the larger strain because it is the thinner layer. In this model a membrane of 7.06 nm or less would keep the film coherent in equilibrium at every film thickness.